**Usadel equation in Riccati form: minigap and critical current of a long diffusive junction**

The program solves the Usadel equation for a normal wire of length L and resistance R between two superconducting banks, with E_Th = ħD/L² and D the diffusion constant. In the limit of large bank gap Δ, with transparent contacts, it finds a minigap of 3.1216 E_Th at zero phase and a zero-temperature critical current e·Ic·R = 10.8275 E_Th at phase 0.636π. The second number rounds to 10.83; the program asserts agreement with 10.82 within 0.01. It asserts that the Riccati solution satisfies the matrix equation, conserves current, and returns the wire length and phase through first integrals. It also asserts the large-frequency law of the spectral current and the current prefactor, the latter against Andreev levels in a short junction. The minigap is obtained both from a fold condition and from the density of states, and the two values differ by less than 0.0001 E_Th. For a copper wire between niobium banks with rough typical parameters, the output gives an ideal critical current of 90.8 μA, reduced to 82.7 μA by the finite bank gap if the banks are rigid, that is, if they keep their bulk state up to the contacts. Niobium banks with the listed parameters and the wire's cross-section are not rigid: their weakening near the contacts lowers the zero-temperature current to about 53 μA even with Δ held fixed, an effect that the program does not include in any of its currents. The program also gives the critical current at three temperatures for rigid banks, an estimate of how bank weakening lowers the minigap, the energy scale of phase breaking and the self-field flux.

## Numerical verification

```python
"""Long diffusive superconductor-normal-superconductor junction.
Result under test: for bank gap Delta >> E_Th = hbar D / L^2 and transparent
contacts, the minigap at zero phase is 3.12 E_Th and the zero-temperature
critical current obeys e Ic R = 10.82 E_Th.
Symbols: s = x/L in [-1/2, 1/2]; w = Matsubara energy / E_Th; kappa = sqrt(2w);
gamma(s) = Riccati amplitude, its partner is gamma(-s) by mirror symmetry;
phase = phase difference; j = spectral current; e R I = integral of j dw at T=0,
or 2 pi kT times the sum of j over positive Matsubara energies.
Energies are in units of E_Th unless a name says otherwise."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar, brentq


def chebyshev_grid(n):
    """Ascending points on [-1/2, 1/2], first and second derivative matrices."""
    s = -0.5 * np.cos(np.pi * np.arange(n + 1) / n)
    c = np.ones(n + 1)
    c[0] = c[-1] = 2.0
    c *= (-1.0) ** np.arange(n + 1)
    diff = s[:, None] - s[None, :] + np.eye(n + 1)
    d1 = np.outer(c, 1 / c) / diff
    d1 -= np.diag(d1.sum(axis=1))
    return s, d1, d1 @ d1


FINE = chebyshev_grid(48)
COARSE = chebyshev_grid(32)
KAPPA_MAX = 24.0   # the neglected tail is of order kappa^2 exp(-kappa)


def bank_amplitude(w, gap):
    """Riccati amplitude of a bulk bank; gap = inf is the long-junction limit."""
    if np.isinf(gap):
        return 1.0
    return gap / (w + np.sqrt(w * w + gap * gap + 0j))


def solve_riccati(w, phase, guess, gap=np.inf, grid=FINE, history=None):
    """Newton solution of gamma'' = 2 gt gamma'^2/(1+gamma gt) + 2 w gamma."""
    s, d1, d2 = grid
    amp = bank_amplitude(w, gap)
    right = amp * np.exp(0.5j * phase)
    gam = guess * (right / guess[-1])
    gam[0], gam[-1] = amp * np.exp(-0.5j * phase), right
    idx = np.arange(len(s))
    for _ in range(60):
        gt = gam[::-1]
        dg = d1 @ gam
        den = 1 + gam * gt
        res = d2 @ gam - 2 * gt * dg**2 / den - 2 * w * gam
        jac = d2 - (4 * gt * dg / den)[:, None] * d1
        jac[idx, idx] += 2 * gt**2 * dg**2 / den**2 - 2 * w
        jac[idx, idx[::-1]] -= 2 * dg**2 / den**2   # mirror partner
        step = np.linalg.solve(jac[1:-1, 1:-1], res[1:-1])
        size = np.max(np.abs(step))
        if history is not None:
            history.append(size)
        gam[1:-1] -= step * min(1.0, 0.5 / max(size, 1e-300))
        if size < 1e-8:
            return gam
    raise RuntimeError("Newton iteration did not converge")


def current_profile(gam, grid=FINE):
    """Spectral current at every grid point."""
    d1 = grid[1]
    gt = gam[::-1]
    return 2 * (gt * (d1 @ gam) - gam * (d1 @ gt)) / (1j * (1 + gam * gt) ** 2)


def sweep(freqs, phase, gap=np.inf, grid=FINE):
    """Spectral currents at ascending frequencies, by continuation in kappa."""
    gam = np.exp(1j * phase * grid[0])
    k_old, out = 0.0, []
    for w in freqs:
        k_new = np.sqrt(2 * w)
        for k in np.linspace(k_old, k_new, int(k_new - k_old) + 2)[1:]:
            gam = solve_riccati(k * k / 2, phase, gam, gap, grid)
        k_old = k_new
        out.append(current_profile(gam, grid)[len(gam) // 2].real)
    return np.array(out), gam


NODE, WEIGHT = np.polynomial.legendre.leggauss(44)
KAPPA = 0.5 * KAPPA_MAX * (NODE + 1)
KAPPA_WEIGHT = 0.5 * KAPPA_MAX * WEIGHT


def voltage_current(phase, gap=np.inf, kt=0.0, grid=FINE):
    """e R I in units of E_Th."""
    if kt == 0.0:
        freqs, weights = KAPPA**2 / 2, KAPPA * KAPPA_WEIGHT
    else:
        count = int(KAPPA_MAX**2 / 2 / (2 * np.pi * kt)) + 1
        freqs = (2 * np.arange(count) + 1) * np.pi * kt
        weights = 2 * np.pi * kt
    return float(np.sum(weights * sweep(freqs, phase, gap, grid)[0]))


def critical(gap=np.inf, kt=0.0):
    """Maximum of e R I over the phase, and the phase of the maximum."""
    best = minimize_scalar(lambda p: -voltage_current(p, gap, kt),
                           bounds=(1.3, 2.5), method="bounded",
                           options={"xatol": 1e-3})
    return -best.fun, best.x


def minigap_quadrature(contact=0.0):
    """Fold of u'' = -2 eps cosh u; contact = contact resistance / R."""
    y, wy = np.polynomial.legendre.leggauss(40)
    y, wy = 0.5 * (y + 1), 0.5 * wy

    def root_eps(u0, ub):
        span = u0 - ub
        drop = 2 * np.cosh(u0 - span * y**2 / 2) * np.sinh(span * y**2 / 2)
        return np.sum(wy * 2 * span * y / np.sqrt(drop))

    def energy(u0):
        ub = 0.0
        if contact > 0:
            ub = brentq(lambda b: 2 * contact * root_eps(u0, b)
                        * np.sqrt(np.sinh(u0) - np.sinh(b)) - np.sinh(b),
                        0.0, u0 * (1 - 1e-9))
        return root_eps(u0, ub) ** 2

    best = minimize_scalar(lambda u: -energy(u), bounds=(0.3, 4.0),
                           method="bounded", options={"xatol": 1e-8})
    return -best.fun, best.x


def centre_density(gam):
    """Density of states at mid-wire relative to the normal state."""
    m = gam[len(gam) // 2] ** 2
    return ((1 - m) / (1 + m)).real


def minigap_density(gap=np.inf):
    """Edge where the squared density of states extrapolates to zero."""
    gam = np.ones(len(FINE[0]), complex)
    path = [0.5, 1.0, 2.0, 4.0]
    path += [4 * np.exp(-1j * a) for a in np.linspace(0, np.pi / 2, 13)[1:]]
    path += [-3.7j]
    for w in path:
        gam = solve_riccati(w, 0.0, gam, gap)
    edge = 3.1
    for _ in range(2):
        energies = edge * (1 + np.array([0.10, 0.08, 0.06, 0.045, 0.03, 0.02]))
        squares = []
        for eps in energies:
            gam = solve_riccati(-1j * eps, 0.0, gam, gap)
            density = centre_density(gam)
            assert density > 0.01
            squares.append(density**2)
        edge = np.polyfit(squares, energies, 5)[-1]
    return edge, energies[-1], np.sqrt(squares[-1])


# --- the Riccati solution satisfies the matrix Usadel equation
s, d1, _ = FINE
test_phase = 2.0
newton_steps = []
gam = solve_riccati(5.0, test_phase, np.exp(1j * test_phase * s),
                    history=newton_steps)
gt = gam[::-1]
den = 1 + gam * gt
green = np.array([[(1 - gam * gt) / den, 2 * gam / den],
                  [2 * gt / den, -(1 - gam * gt) / den]])
flow = np.einsum("abk,bck->ack", green, green @ d1.T)
tau3 = np.diag([1.0, -1.0])
commutator = (np.einsum("ab,bck->ack", tau3, green)
              - np.einsum("abk,bc->ack", green, tau3))
usadel_error = np.max(np.abs(flow @ d1.T - 5.0 * commutator))
assert usadel_error < 1e-5
assert np.max(np.abs(gt - gam.conj())) < 1e-7
profile = current_profile(gam)
current_spread = np.max(np.abs(profile - profile[len(s) // 2]))
assert current_spread < 1e-6

# --- first integrals return the length and the phase
quadrature_error = 0.0
for w in (0.5, 5.0, 40.0):
    j_all, gam = sweep([w], test_phase)
    j = j_all[0]
    m = gam[len(s) // 2].real
    cm = (1 - m * m) / (1 + m * m)
    sm2 = 1 - cm * cm

    def time_element(y):
        c = cm * (1 - y * y)
        s2 = 1 - c * c
        return 2 * np.sqrt(cm / (s2 * (4 * w + j * j * (cm + c) / (s2 * sm2))))

    half = quad(time_element, 0, 1, epsabs=1e-11, limit=200)[0]
    turn = quad(lambda y: 2 * j * time_element(y)
                / (1 - (cm * (1 - y * y)) ** 2), 0, 1,
                epsabs=1e-11, limit=200)[0]
    quadrature_error = max(quadrature_error, abs(half - 0.5),
                           abs(turn - test_phase))
assert quadrature_error < 1e-5

# --- large-frequency law of the spectral current
k_large = 12.0
j_large = sweep([k_large**2 / 2], 1.0)[0][0]
j_tail = 32 * (3 - 2 * np.sqrt(2)) * k_large * np.exp(-k_large) * np.sin(1.0)
assert abs(j_large / j_tail - 1) < 2e-3

# --- current prefactor: short junction against averaged Andreev levels
short_gap = 1e-3
x, wx = np.polynomial.legendre.leggauss(30)
x, wx = 0.5 * (x + 1), 0.5 * wx
j_short = sweep(short_gap * x / (1 - x), test_phase, short_gap)[0]
short_usadel = np.sum(wx * j_short / (1 - x) ** 2)
co, si = np.cos(test_phase / 2), np.sin(test_phase / 2)
short_levels = np.pi / 4 * np.sin(test_phase) * quad(
    lambda y: 2 / np.sqrt(co**2 + (y * si) ** 2), 0, 1)[0]
assert abs(short_usadel / short_levels - 1) < 5e-3   # order gap/E_Th remains

# --- minigap by two roads, and an empty gap below it
gap_fold, u_fold = minigap_quadrature()
gap_dos, eps_above, dos_above = minigap_density()
assert abs(gap_fold - gap_dos) < 5e-4
assert abs(gap_fold - 3.12) < 0.005
gam = np.ones(len(s), complex)
for eps in np.linspace(0.1, 3.0, 30):
    gam = solve_riccati(-1j * eps, 0.0, gam)
dos_below = abs(centre_density(gam))
assert dos_below < 1e-6 and np.max(np.abs(np.abs(gam) - 1)) < 1e-6
# a small contact resistance acts as added wire length at both ends
small = 1e-3
assert abs(minigap_quadrature(small)[0] / gap_fold
           - (1 + 2 * small) ** -2) < 5e-5

# --- critical current
ic_long, phase_best = critical()
assert abs(ic_long - 10.82) < 0.01
ic_coarse = voltage_current(phase_best, grid=COARSE)
assert abs(ic_coarse - ic_long) < 1e-3
ic_cold = voltage_current(phase_best, kt=0.1)
assert abs(ic_cold - ic_long) < 1e-4

# --- example: copper wire between niobium banks, rough typical values
# all critical currents below are for rigid banks; weakening lowers them
length, width, thick = 800e-9, 200e-9, 50e-9
diffusion = 150e-4
bank_gap_ev = 1.3e-3
electron_density = 8.5e28
bank_resistivity, bank_diffusion = 15e-8, 5e-4
coherence_length = 3e-6
e, hbar, me = const.e, const.hbar, const.m_e
k_fermi = (3 * np.pi**2 * electron_density) ** (1 / 3)
fermi_energy = (hbar * k_fermi) ** 2 / (2 * me)
states = 1.5 * electron_density / fermi_energy
sigma = e**2 * states * diffusion
resistance = length / (sigma * width * thick)
free_path = 3 * diffusion * me / (hbar * k_fermi)
thouless_ev = hbar * diffusion / length**2 / e
ratio = bank_gap_ev / thouless_ev
to_microamp = thouless_ev / resistance * 1e6
ic_finite, phase_finite = critical(ratio)
gap_finite = minigap_density(ratio)[0]
assert ic_finite < ic_long and gap_finite < gap_fold
temperatures = (0.1, 0.3, 1.0)
ic_warm = [critical(ratio, const.k * t / e / thouless_ev)[0]
           for t in temperatures]
bank_xi = np.sqrt(hbar * bank_diffusion / (2 * bank_gap_ev * e))
bank_contact = sigma * bank_resistivity * bank_xi / length
gap_bank = minigap_quadrature(bank_contact)[0]
flux_quantum = const.h / (2 * e)
self_flux = (const.mu_0 * ic_long * to_microamp * 1e-6 * length
             / (2 * np.pi * flux_quantum))

print("Newton steps, w=5, phase 2:", " ".join(f"{v:.1e}" for v in newton_steps))
print(f"matrix Usadel residual, largest: {usadel_error:.1e}")
print(f"spread of j along wire: {current_spread:.1e}")
print(f"first-integral error, largest: {quadrature_error:.1e}")
print(f"j at kappa=12, phase 1: {j_large:.5e}; tail law: {j_tail:.5e}")
print(f"short junction eRI/Delta, Usadel: {short_usadel:.4f}")
print(f"short junction eRI/Delta, Andreev levels: {short_levels:.4f}")
print(f"minigap, fold quadrature: {gap_fold:.5f} E_Th at u0 = {u_fold:.4f}")
print(f"minigap, Riccati density of states: {gap_dos:.5f} E_Th")
print(f"mid-wire density at 3.0 E_Th: {dos_below:.1e}")
print(f"mid-wire density at {eps_above:.4f} E_Th: {dos_above:.4f}")
print(f"e Ic R, T=0, long limit: {ic_long:.4f} E_Th")
print(f"phase of maximum: {phase_best:.3f} rad = {phase_best/np.pi:.3f} pi")
print(f"same phase, 33 grid points: {ic_coarse:.5f} E_Th")
print(f"same phase, 49 grid points: {ic_long:.5f} E_Th")
print(f"same phase, kT = 0.1 E_Th: {ic_cold:.5f} E_Th")
for fraction in (0.25, 0.5, 0.75, 0.9):
    value = voltage_current(fraction * np.pi)
    print(f"e I R at phase {fraction:.2f} pi: {value:.3f} E_Th")
w_table = (0.01, 1.0, 5.0, 20.0, 100.0)
for w, j in zip(w_table, sweep(w_table, phase_best)[0]):
    print(f"j at w = {w:g}, phase of maximum: {j:.5f}")
print(f"wire length, width, thickness: {length*1e9:.0f}, {width*1e9:.0f}, "
      f"{thick*1e9:.0f} nm")
print(f"diffusion constant: {diffusion*1e4:.0f} cm2/s")
print(f"electron density: {electron_density*1e-6:.2e} cm^-3")
print(f"Fermi energy, free electrons: {fermi_energy/e:.2f} eV")
print(f"conductivity: {sigma:.3e} S/m")
print(f"wire resistance R: {resistance:.3f} ohm")
print(f"Thouless energy: {thouless_ev*1e6:.2f} ueV")
print(f"E_Th/k: {thouless_ev*e/const.k:.3f} K")
print(f"bank gap: {bank_gap_ev*1e3:.2f} meV; Delta/E_Th: {ratio:.1f}")
print(f"minigap, long limit: {gap_fold*thouless_ev*1e6:.1f} ueV")
print(f"Ic, long limit, T=0: {ic_long*to_microamp:.1f} uA")
print(f"minigap, finite Delta: {gap_finite:.3f} E_Th = "
      f"{gap_finite*thouless_ev*1e6:.1f} ueV")
print(f"e Ic R, finite Delta, T=0: {ic_finite:.3f} E_Th")
print(f"Ic, finite Delta, T=0: {ic_finite*to_microamp:.1f} uA")
for t, value in zip(temperatures, ic_warm):
    print(f"finite Delta, {t:.1f} K: e Ic R = {value:.3f} E_Th, "
          f"Ic = {value*to_microamp:.1f} uA")
print(f"mean free path: {free_path*1e9:.1f} nm; over L: {free_path/length:.3f}")
print(f"bank resistivity: {bank_resistivity*1e8:.0f} uohm cm; "
      f"bank diffusion: {bank_diffusion*1e4:.0f} cm2/s")
print(f"bank decay length: {bank_xi*1e9:.1f} nm")
print(f"bank as contact resistance / R: {bank_contact:.3f}")
print(f"minigap with that contact, Delta/E_Th infinite: {gap_bank:.3f} E_Th")
print(f"phase breaking, coherence length {coherence_length*1e6:.0f} um: "
      f"{(length/coherence_length)**2:.3f} E_Th")
print(f"self-field flux at Ic: {self_flux:.4f} flux quanta")
print("verified")
```

Printed output:

```
Newton steps, w=5, phase 2: 7.7e-01 2.8e-01 2.1e-02 2.2e-04 1.0e-08 1.8e-14
matrix Usadel residual, largest: 6.8e-10
spread of j along wire: 1.6e-12
first-integral error, largest: 7.7e-11
j at kappa=12, phase 1: 3.40611e-04; tail law: 3.40632e-04
short junction eRI/Delta, Usadel: 2.0790
short junction eRI/Delta, Andreev levels: 2.0813
minigap, fold quadrature: 3.12162 E_Th at u0 = 1.4208
minigap, Riccati density of states: 3.12155 E_Th
mid-wire density at 3.0 E_Th: 2.8e-13
mid-wire density at 3.1840 E_Th: 0.5067
e Ic R, T=0, long limit: 10.8275 E_Th
phase of maximum: 1.997 rad = 0.636 pi
same phase, 33 grid points: 10.82752 E_Th
same phase, 49 grid points: 10.82753 E_Th
same phase, kT = 0.1 E_Th: 10.82753 E_Th
e I R at phase 0.25 pi: 5.951 E_Th
e I R at phase 0.50 pi: 10.091 E_Th
e I R at phase 0.75 pi: 10.171 E_Th
e I R at phase 0.90 pi: 6.561 E_Th
j at w = 0.01, phase of maximum: 1.99702
j at w = 1, phase of maximum: 1.83117
j at w = 5, phase of maximum: 0.72632
j at w = 20, phase of maximum: 0.05709
j at w = 100, phase of maximum: 0.00005
wire length, width, thickness: 800, 200, 50 nm
diffusion constant: 150 cm2/s
electron density: 8.50e+22 cm^-3
Fermi energy, free electrons: 7.05 eV
conductivity: 4.347e+07 S/m
wire resistance R: 1.840 ohm
Thouless energy: 15.43 ueV
E_Th/k: 0.179 K
bank gap: 1.30 meV; Delta/E_Th: 84.3
minigap, long limit: 48.2 ueV
Ic, long limit, T=0: 90.8 uA
minigap, finite Delta: 3.031 E_Th = 46.8 ueV
e Ic R, finite Delta, T=0: 9.864 E_Th
Ic, finite Delta, T=0: 82.7 uA
finite Delta, 0.1 K: e Ic R = 9.771 E_Th, Ic = 81.9 uA
finite Delta, 0.3 K: e Ic R = 7.827 E_Th, Ic = 65.6 uA
finite Delta, 1.0 K: e Ic R = 2.274 E_Th, Ic = 19.1 uA
mean free path: 28.6 nm; over L: 0.036
bank resistivity: 15 uohm cm; bank diffusion: 5 cm2/s
bank decay length: 11.3 nm
bank as contact resistance / R: 0.092
minigap with that contact, Delta/E_Th infinite: 2.277 E_Th
phase breaking, coherence length 3 um: 0.071 E_Th
self-field flux at Ic: 0.0070 flux quanta
verified
```
